# Recursion Relations for Kepler Orbit Averages and Hydrogen Radial Moments: a numerical check

```python
# Hydrogen (Z=1, Hartree units, infinite nuclear mass): <r^s> versus Kepler averages.
# lam=l+1/2, eta=lam/n, y=eta^2, <r^s>=n^(2s) m_s, primes are d/dy.
# Kepler: a=n^2, 1-e^2=L^2/n^2, average a^s mu_s, mu_s(y)=y^((s+1)/2) P_(s+1)(y^(-1/2)).
# Claims: m_s = mu_s + nu_s/n^2 + O(n^-4), nu_s=-(s(s+2) mu_s' + 2 mu_(s+1)'')/12;
# the matching L^2 = lam^2 - c_s, c_s=(s+2)/12*(s-(s-1)R_s/3),
# R_s=<sin^4 w^(s-2)>/<sin^2 w^(s-1)>, w=1+e cos E, averaged over E;
# L^2=l(l+1) beats lam^2 iff c_s>1/8: true for integer s>=1 and s<=-3.
import numpy as np, sympy as sp, mpmath as mp
from fractions import Fraction as Fr
from math import comb, factorial
from functools import lru_cache
from scipy.integrate import solve_ivp, quad
from scipy.special import eval_genlaguerre
from scipy.constants import physical_constants
mp.mp.dps = 150

def lag_coef(n, l):
    N, al = n-l-1, 2*l+1
    return [(-1)**j*comb(N+al, N-j)*(factorial(N)//factorial(j)) for j in range(N+1)]

@lru_cache(None)
def lag_sq(n, l):
    a = lag_coef(n, l)
    b = [0]*(2*len(a)-1)
    for i, p in enumerate(a):
        for j, q in enumerate(a):
            b[i+j] += p*q
    return b

def m_exact(n, l, s):   # integer s, exact rational <r^s>/n^(2s)
    b = lag_sq(n, l)
    num = sum(c*factorial(2*l+2+k+s) for k, c in enumerate(b))
    den = sum(c*factorial(2*l+2+k) for k, c in enumerate(b))
    return Fr(num, den)*Fr(1, 2*n)**s

def to_mp(f):
    return mp.mpf(f.numerator)/f.denominator

def m_q(n, l, s):       # any real s
    if s == int(s):
        return to_mp(m_exact(n, l, int(s)))
    b, s = lag_sq(n, l), mp.mpf(s)
    num = mp.fsum(c*mp.gamma(2*l+3+k+s) for k, c in enumerate(b))
    den = mp.fsum(c*mp.gamma(2*l+3+k) for k, c in enumerate(b))
    return num/den/mp.mpf(2*n)**s

def mu(s, y):
    return y**((mp.mpf(s)+1)/2)*mp.legendre(mp.mpf(s)+1, 1/mp.sqrt(y))

ANG = np.linspace(0, 2*np.pi, 8192, endpoint=False)
def R_of(s, e):
    w, s2 = 1+e*np.cos(ANG), np.sin(ANG)**2
    return np.mean(s2**2*w**(s-2.0))/np.mean(s2*w**(s-1.0))
def c_pred(s, e):
    return (s+2)/12*(s-(s-1)*R_of(s, e)/3)

def c_eff(n, l, s):     # solves mu_s((lam^2-c)/n^2) = exact m_s
    m, lam2 = m_q(n, l, s), (l+mp.mpf(1)/2)**2
    return float(mp.findroot(lambda c: mu(s, (lam2-c)/n**2)/m-1, (0.1, 0.3)))

def errs(n, l, s):      # relative errors for l(l+1) and (l+1/2)^2
    m = m_q(n, l, s)
    return (float(mu(s, mp.mpf(l*(l+1))/n**2)/m-1),
            float(mu(s, (l+mp.mpf(1)/2)**2/n**2)/m-1))

n0, l0 = 20, 12
lam0 = l0+0.5
e0 = np.sqrt(1-(lam0/n0)**2)

# the Laguerre function solves the radial equation; moments agree with quadrature
r = sp.symbols('r', positive=True)
u = sp.exp(-r/n0)*sum(c*(2*r/n0)**(j+l0+1) for j, c in enumerate(lag_coef(n0, l0)))
res = sp.diff(u, r, 2)+(2/r-l0*(l0+1)/r**2-sp.Rational(1, n0**2))*u
assert sp.expand(res*sp.exp(r/n0)) == 0
def integral(s):
    f = lambda x: (x/40)**(2*l0+2+s)*np.exp(40-x)*eval_genlaguerre(n0-l0-1, 2*l0+1, x)**2
    return sum(quad(f, a, a+10, epsabs=0, epsrel=1e-12)[0] for a in range(0, 250, 10))
for s in (-6, -1.5, 3):
    assert abs(integral(s)/integral(0)*(20/n0)**s/float(m_q(n0, l0, s))-1) < 1e-9

# Newton's equations over one period versus the Legendre form
S_orb = np.array([-6, -5, -4, -3, -2, -1.5, -1, 1, 2, 3, 4.0])
r_ap = max(np.roots([-1/n0**2, 2, -lam0**2]).real)
T = 2*np.pi*n0**3
def rhs(t, z):
    rr = np.hypot(z[0], z[1])
    return np.concatenate(([z[2], z[3], -z[0]/rr**3, -z[1]/rr**3], (rr/n0**2)**S_orb/T))
z0 = np.concatenate(([r_ap, 0, 0, lam0/r_ap], np.zeros(len(S_orb))))
zT = solve_ivp(rhs, (0, T), z0, method='DOP853', rtol=1e-12, atol=1e-14).y[:, -1]
assert np.hypot(zT[0]-r_ap, zT[1]) < 1e-6*r_ap
orbit_dev = max(abs(v/float(mu(s, mp.mpf(lam0/n0)**2))-1) for s, v in zip(S_orb, zT[4:]))
assert orbit_dev < 1e-7

# Kramers-Pasternack relation and seeds on exact moments
for n, l in ((20, 12), (9, 5), (15, 14)):
    y = Fr(2*l+1, 2*n)**2
    assert m_exact(n, l, -1) == 1 and m_exact(n, l, -2) == Fr(2*n, 2*l+1)
    for s in range(-6, 8):
        assert ((s+1)*m_exact(n, l, s)-(2*s+1)*m_exact(n, l, s-1)
                + s*(y-Fr(s*s, 4*n*n))*m_exact(n, l, s-2)) == 0

# symbolic identities for mu_s and nu_s
eta, Y = sp.symbols('eta y', positive=True)
d = lambda f: sp.expand(sp.diff(f, eta)/(2*eta))
M = {s: sp.expand(eta**(s+1)*sp.legendre(s+1 if s >= -1 else -s-2, 1/eta)) for s in range(-11, 10)}
NU = {s: sp.expand(-(s*(s+2)*d(M[s])+2*d(d(M[s+1])))/12) for s in range(-11, 9)}
assert NU[0] == 0 and NU[-1] == 0 and NU[-2] == 0
for s in range(-8, 9):
    assert sp.expand((s+1)*M[s]-(2*s+1)*M[s-1]+s*eta**2*M[s-2]) == 0
    assert sp.expand(2*(d(M[s])-d(M[s-1]))+s*M[s-2]) == 0
    assert sp.expand(2*((s+1)*d(d(M[s+1]))-(2*s+1)*d(d(M[s]))+s*eta**2*d(d(M[s-1])))
                     + (4*s+1)*d(M[s-1])) == 0
    assert sp.expand((s+1)*NU[s]-(2*s+1)*NU[s-1]+s*eta**2*NU[s-2]-s**3*M[s-2]/4) == 0
def at(f, val=sp.Rational(5, 8)):
    v = sp.Rational(f.subs(eta, val))
    return Fr(int(v.p), int(v.q))

# angular-average form of c_s versus -nu_s/mu_s'; bound over e and s
S_dec = [s for s in range(-8, 8) if s not in (0, -1)]
for s in S_dec:
    for val in (sp.Rational(1, 5), sp.Rational(5, 8), sp.Rational(19, 20)):
        e = float(sp.sqrt(1-val**2))
        assert abs(c_pred(s, e)+float(at(NU[s], val)/at(d(M[s]), val))) < 1e-10
    for e in np.linspace(0, 0.99, 34):
        c = c_pred(s, e)
        assert 0 < R_of(s, e) < 2 and c >= (s+2)**2/36-1e-12
        assert s == -2 or c > 1/8
        assert s in (-3, -2, 1) or c > 1/4

# remainder of the expansion at fixed eta=5/8 falls as n^-4
seq = ((20, 12), (60, 37), (180, 112))
rem = lambda s, n, l: m_exact(n, l, s)-at(M[s])-at(NU[s])/n**2
for s in S_dec:
    r2, r3 = rem(s, *seq[1]), rem(s, *seq[2])
    if s in (-2, 1, 2):
        assert r2 == 0 and r3 == 0
    else:
        assert abs(float(r2/r3)/81-1) < 0.05

# verdict at finite n, l
count = 0
for n in range(10, 41, 5):
    for l in range(3, n):
        for s in (-6, -5, -4, -3, -2, 1, 2, 3, 4, 5):
            a, b = errs(n, l, s)
            assert (abs(b) < abs(a)) if s == -2 else (abs(a) < abs(b))
            assert s in (-3, -2, 1) or (a < 0 and b < 0)
            count += 1

bohr_nm = physical_constants['Bohr radius'][0]*1e9
print(f"example n={n0} l={l0} lam={lam0} y={(lam0/n0)**2:.6f}")
print(f"a = {n0**2} bohr = {n0**2*bohr_nm:.4f} nm; period = {T:.1f} au time")
print(f"L^2: l(l+1)={l0*(l0+1)}, lam^2={lam0**2} (hbar^2)")
print(f"e[l(l+1)]={np.sqrt(1-l0*(l0+1)/n0**2):.6f}  e[lam^2]={e0:.6f}")
r1 = float(m_q(n0, l0, 1))*n0**2
print(f"<r> = {r1:.4f} bohr = {r1*bohr_nm:.4f} nm")
print(f"orbit integration vs Legendre form, max rel dev = {orbit_dev:.0e}")
S_ex = (-6, -5, -4, -3, -2, -1, 1, 2, 3, 4)
print("s: <r^s> exact, Kepler l(l+1), Kepler lam^2 (bohr^s)")
for s in S_ex:
    q = float(m_q(n0, l0, s))*float(n0)**(2*s)
    a, b = errs(n0, l0, s)
    print(f"{s:+d}: {q:.7e} {q*(1+a):.7e} {q*(1+b):.7e}")
print("s: rel err l(l+1) actual, predicted; lam^2 actual, predicted")
for s in S_ex:
    a, b = errs(n0, l0, s)
    g, c = float(at(d(M[s]))/at(M[s]))/n0**2, c_pred(s, e0)
    pa, pb = (c-0.25)*g, c*g
    # leading-order errors; at s=-6 the omitted higher orders change them by under 2%
    assert abs(a-pa) < 0.1*abs(pa)+1e-12 and abs(b-pb) < 0.1*abs(pb)+1e-12
    print(f"{s:+d}: {round(a,12):+.3e} {round(pa,12):+.3e}; {round(b,12):+.3e} {round(pb,12):+.3e}")
print("s: mu, mu', nu, R, c_s, exact effective c (dimensionless)")
for s in S_ex:
    if s != -1:
        print(f"{s:+d}: {float(at(M[s])):.5f} {float(at(d(M[s]))):.5f} {float(at(NU[s])):.5f} "
              f"{R_of(s, e0):.5f} {c_pred(s, e0):.5f} {c_eff(n0, l0, s):.5f}")
forms = [f"c[{s}]={sp.factor(sp.simplify((-NU[s]/d(M[s])).subs(eta, sp.sqrt(Y))))}"
         for s in (-4, -3, -2, 1, 2, 3)]
print("; ".join(forms[:3]))
print("; ".join(forms[3:]))
for s in (-4, 4):
    print(f"s={s}: n^4*remainder, n=20,60,180: "
          + " ".join(f"{float(rem(s, n, l)*n**4):.4f}" for n, l in seq))
print("non-integer s, n=180 l=112: c_s, exact effective c")
for s in (-2.5, -1.5, -0.5, 0.5, 1.5):
    cp, ce = c_pred(s, e0), c_eff(180, 112, s)
    assert abs(cp-ce) < 1e-3
    print(f"{s:+.1f}: {cp:.5f} {ce:.5f}")
print("circular n=400 l=399: (s+2)(3s+1)/48, exact effective c")
for s in (-6, -4, -3, 2, 4):
    cp, ce = (s+2)*(3*s+1)/48, c_eff(400, 399, s)
    assert abs(cp-ce) < 0.01*cp      # e^2 is about 1/n, not zero
    if s in (-4, -3, 4):
        print(f"{s:+d}: {cp:.5f} {ce:.5f}")
lo, hi = sorted(np.roots([3, 7, -4]))
for s in (-2.9, -2.7, -1.5, 0.4, 0.55):
    a, b = errs(400, 399, s)
    assert (abs(b) < abs(a)) == (lo < s < hi)
print(f"near-circular window where lam^2 wins: {lo:.4f} < s < {hi:.4f}")
print(f"finite-n verdict checked on {count} (n,l,s) cases")
print("every check passed")
```

Running it gives:

```
example n=20 l=12 lam=12.5 y=0.390625
a = 400 bohr = 21.1671 nm; period = 50265.5 au time
L^2: l(l+1)=156, lam^2=156.25 (hbar^2)
e[l(l+1)]=0.781025  e[lam^2]=0.780625
<r> = 522.0000 bohr = 27.6231 nm
orbit integration vs Legendre form, max rel dev = 1e-12
s: <r^s> exact, Kepler l(l+1), Kepler lam^2 (bohr^s)
-6: 5.2419030e-14 5.0180864e-14 4.9784320e-14
-5: 5.1377769e-12 5.0482714e-12 5.0176000e-12
-4: 5.3883315e-10 5.3667211e-10 5.3440000e-10
-3: 6.4102564e-08 6.4153908e-08 6.4000000e-08
-2: 1.0000000e-05 1.0008010e-05 1.0000000e-05
-1: 2.5000000e-03 2.5000000e-03 2.5000000e-03
+1: 5.2200000e+02 5.2200000e+02 5.2187500e+02
+2: 3.0660000e+05 3.0640000e+05 3.0625000e+05
+3: 1.9050360e+08 1.9005040e+08 1.8991211e+08
+4: 1.2222504e+11 1.2154080e+11 1.2142422e+11
s: rel err l(l+1) actual, predicted; lam^2 actual, predicted
-6: -4.270e-02 -4.319e-02; -5.026e-02 -5.111e-02
-5: -1.742e-02 -1.745e-02; -2.339e-02 -2.354e-02
-4: -4.011e-03 -4.000e-03; -8.227e-03 -8.240e-03
-3: +8.010e-04 +8.000e-04; -1.600e-03 -1.600e-03
-2: +8.010e-04 +8.000e-04; +0.000e+00 +0.000e+00
-1: +0.000e+00 -0.000e+00; +0.000e+00 -0.000e+00
+1: +0.000e+00 -0.000e+00; -2.395e-04 -2.395e-04
+2: -6.523e-04 -6.531e-04; -1.142e-03 -1.143e-03
+3: -2.379e-03 -2.386e-03; -3.105e-03 -3.114e-03
+4: -5.598e-03 -5.631e-03; -6.552e-03 -6.591e-03
s: mu, mu', nu, R, c_s, exact effective c (dimensionless)
-6: 203.91657 -2586.68432 4169.20528 0.49912 1.61180 1.61878
-5: 51.38022 -500.63213 483.85491 0.56702 0.96649 0.96896
-4: 13.68064 -92.79898 45.08877 0.65085 0.48588 0.48645
-3: 4.09600 -15.72864 2.62144 0.75000 0.16667 0.16671
-2: 1.60000 -2.04800 0.00000 0.85207 -0.00000 -0.00000
+1: 1.30469 -0.50000 0.12500 0.85207 0.25000 0.25000
+2: 1.91406 -1.50000 0.87500 0.75000 0.58333 0.58333
+3: 2.96738 -3.45703 3.69629 0.65085 1.06921 1.06905
+4: 4.74313 -7.28516 12.50488 0.56702 1.71649 1.71569
c[-4]=(4*y - 15)/(6*(y - 5)); c[-3]=1/6; c[-2]=0
c[1]=1/4; c[2]=7/12; c[3]=5*(3*y - 13)/(12*(y - 5))
s=-4: n^4*remainder, n=20,60,180: 122.6651 121.9576 121.8795
s=4: n^4*remainder, n=20,60,180: 3.1797 3.1797 3.1797
non-integer s, n=180 l=112: c_s, exact effective c
-2.5: 0.06517 0.06517
-1.5: -0.03145 -0.03145
-0.5: -0.00417 -0.00417
+0.5: 0.13522 0.13522
+1.5: 0.39850 0.39850
circular n=400 l=399: (s+2)(3s+1)/48, exact effective c
-4: 0.45833 0.45846
-3: 0.16667 0.16667
+4: 1.62500 1.62554
near-circular window where lam^2 wins: -2.8081 < s < 0.4748
finite-n verdict checked on 1540 (n,l,s) cases
every check passed
```
